Why force-balanced tensile and compressive layers can stay coherent

**Q:** I grow perovskite superlattices of alternating compressive layers A and tensile layers B. A single strained film relaxes once it is thick enough, yet a stack of such films can be far thicker than that and still follow the substrate lattice. Does the strain energy cancel between the layers?

**A:** No, the energy adds up. What cancels is the force. Let each layer have in-plane elastic strain e along x and y, positive in tension, and a free surface above. Hooke's law gives e = (σ − νσ)/E, so with E = 2μ(1+ν)

σ = M e,  M = 2μ(1+ν)/(1−ν).

The energy density is ½(σe + σe) = M e², positive for either sign of e. Now change the x strain of the whole stack by a small common amount η, with y held fixed. The energy per area becomes

U(η) = Σ M eᵢ² hᵢ + η Σ M eᵢ hᵢ + ½ [2μ/(1−ν)] H η²,

where H is the total thickness and 2μ/(1−ν) is the stiffness for stretching along x alone. The linear term is the net force. If

M e_A h_A + M e_B h_B = 0,

a common stretch or contraction can only raise the energy. The stored energy is there, but a common relaxation cannot release it.

Take round numbers: μ = 110 GPa, ν = 0.25, strains of −1 % and +1 %, and layers of five 0.39 nm cells, so h = 1.95 nm. Then M = 366.7 GPa, and one layer carries a force per width

f = M|e|h = 366.7 GPa × 0.01 × 1.95 nm = 7.15 N/m.

A hundred periods, 390 nm, store 366.7 GPa × 10⁻⁴ × 390 nm = 14.3 J/m², with zero net force.

**Q:** Relaxation happens through misfit dislocations, not through a uniform stretch. Why should a dislocation care about the net force?

**A:** Because, averaged along x, it strains everything above it equally. Take a straight edge dislocation along y at depth d, with Burgers vector b along x, in a half-space of uniform isotropic moduli. Depth z is measured from the surface. With r₁² = x² + (z−d)² and r₂² = x² + (z+d)², its stress σ_xx = ∂²φ/∂z² follows from

φ = −D [(z−d) ln(r₁/r₂) − 2dz(z+d)/r₂²].

Each term is a harmonic function, or z times one, so φ is biharmonic as elasticity requires. At z = 0 both terms vanish. Their z derivatives there are each 2d²/(x²+d²) and cancel in the difference. Hence φ = ∂φ/∂z = 0 along the surface, which is free of traction.

Now integrate over x, using ∫ ln(r₁/r₂) dx = π(|z−d| − z − d) and ∫ (z+d)/r₂² dx = π:

above the line, z < d: ∫φ dx = −D[−2πz(z−d) − 2πdz] = 2πD z²,

below it, z > d: ∫φ dx = −D[−2πd(z−d) − 2πdz] = 2πD d(2z−d).

Two z derivatives give ∫σ_xx dx = 4πD above the line, whatever the height, and zero below. A row of such dislocations with spacing L changes the mean x strain above it by b/L, and hence the mean stress by [2μ/(1−ν)] b/L. Equating this to 4πD/L fixes D = μb/[2π(1−ν)].

This sign of dislocation adds tension, so it relieves A layers and further strains B layers. The opposite sign does the reverse. A dislocation at the base of a balanced stack therefore loses in one set of layers what it gains in the other.

**Q:** What does the dislocation cost, and when does it pay?

**A:** Make it by cutting from the surface down to the line and displacing the cut faces by b. Its own stress builds up in proportion to the displacement, which gives a factor ½. We stop at a core radius r₀ from the line:

c(d) = ½ b ∫₀^(d−r₀) σ_xx(0,z) dz = ½ b ∂φ/∂z at x = 0, z = d−r₀.

The lower limit drops out because ∂φ/∂z = 0 at the surface. Differentiating φ at x = 0, where r₁ = d−z and r₂ = d+z, gives

∂φ/∂z = −D[ln((d−z)/(d+z)) + 2d/(d+z) − 2d²/(d+z)²]
= D[ln((d+z)/(d−z)) − 2dz/(d+z)²].

For r₀ ≪ d this yields

c(d) = e₀[ln(2d/r₀) − ½],  e₀ = bD/2 = μb²/[4π(1−ν)].

The layer stress is present throughout the displacement, so its work has no factor ½. For the favourable sign of dislocation, the energy change per length is

W(d) = c(d) − b|F(d)|,  F(d) = ∫₀^d σ dz.

Coherence is energetically stable against a single dislocation of this type if W is positive at every depth. With b = 0.39 nm and r₀ = b/2, e₀ is 11.08 eV/nm. For one uniform layer,

b f/e₀ = 8π(1+ν)|e|h/b = 31.4 × 0.01 × 5 = 1.57,

c(h)/e₀ = ln(20) − 0.5 = 2.50.

The five-cell layer is stable. Gain and cost become equal at 10.2 cells, or 3.99 nm, which is the layer's own threshold in this model.

**Q:** Now stack them. Why does the hundredth period not tip the balance?

**A:** Follow F downwards through a stack whose top layer may be unfinished, with thickness t. F rises in magnitude to |σ|t. The next layer then changes it by f in the opposite direction, the one after that restores it, and so on. F keeps swinging between two values that differ by f, with zero between them or at one end. So |F| ≤ f for any number of periods, while c(d) grows with depth.

Let h_min be the thinner of the two layer thicknesses. The condition

b f < c(h_min)

then gives stability, provided a single cell of either material is also stable, as three ranges of depth show.

First, inside the top layer, W is a logarithm minus a linear term and so is concave in d. If it is positive at one cell and at the full layer thickness, it is positive between them. The full-thickness value is positive by the condition. The one-cell value must be required separately, for both materials. Here the cost is ln 4 − 0.5 = 0.89 e₀ and the gain is 0.31 e₀. One cell is only 2r₀, so the approximation r₀ ≪ d is poor there, but the expression before that approximation still gives a cost of ln 3 − 4/9 = 0.65 e₀.

Second, at a distance s into the second layer, F is the difference of two opposing contributions. Its magnitude cannot exceed the larger one, which belongs either to a top layer of thickness t or to a layer of thickness s. The cost at d = t+s exceeds the cost at t and at s, so W is positive by the single-layer result.

Third, everything deeper lies at least h_min below the surface. There W ≥ c(h_min) − b f > 0.

I tested this by adding one cell at a time and placing a dislocation at every cell depth of every growth stage. The 5/5-cell stack showed no instability up to 3900 nm, which is 1000 periods.

**Q:** Then why must each layer stay below its own threshold? The total force would still be zero if I made both layers thicker.

**A:** Zero total force protects the base of the stack, not the interface under the top layer. If b f > c(h_min), then when the thinner layer is complete and on top, F(h_min) has magnitude f and W is negative. A 12/12-cell stack with the same ±1 % strains is perfectly balanced, yet for r₀ = b/2 it becomes unstable at 4.3 nm, while its first layer is still growing. The example depends on the core radius: for r₀ = b/4 the threshold is about 13 cells, and this stack would be stable.

A single dislocation deeper down also gains at most b f, but costs more than one under the top layer. Relaxing one buried layer alone, without changing the others, takes two opposite dislocations, one at each interface. Two equal dislocations at depths z₁ and z₂ on one vertical line interact with energy

b ∂φ/∂z = 2e₀[ln((z₁+z₂)/|z₁−z₂|) − 2z₁z₂/(z₁+z₂)²].

For opposite signs this is subtracted. Far below the surface, with z₁ ≈ z₂ ≈ d and separation h, the pair costs

2e₀[ln(2d/r₀) − ½] − 2e₀[ln(2d/h) − ½] = 2e₀ ln(h/r₀) = 4.6 e₀.

This vertical position is an energy maximum against glide; a sideways offset of h lowers the cost to 4.3 e₀. The gain is still b f = 1.57 e₀. In this example the stricter threshold is therefore the one for the layer on top, under the free surface.

**Q:** Could many dislocations cooperate where one alone fails?

**A:** The proof covers one dislocation at a time. For groups I have checks on this example. With a complete top layer, ten interfaces and a dislocation of either sign, or none, at each, there are 59,048 non-empty patterns in one vertical column. The lowest energy is +0.925 e₀, equal to that of the single dislocation under the top layer, 2.496 − 1.571. I also tried arrays of nine columns with opposite signs on neighbouring interfaces, using five spacings from 2 to 32 nm and three sideways shifts for each. The lowest energy in this set was +0.81 e₀ per dislocation; other arrangements lie lower. A single zigzag column, with opposite signs on neighbouring interfaces shifted sideways by 1.4 to 1.8 h, forms two opposite tilt walls and reaches +0.63 e₀ per dislocation over 9 interfaces and +0.49 e₀ over 41. For r₀ = b/2 the example is thus stable against all groups tried, which does not prove it for every arrangement. For r₀ = b the same zigzag has negative energy, −0.06 and −0.20 e₀ per dislocation, although b f < c(h). So groups can succeed where one dislocation fails: over 41 interfaces the zigzag pays once b f exceeds 1.01 c(h) for h/r₀ = 10, but already at 0.65 c(h) for h/r₀ = 5.

**Q:** My thicknesses are never perfect. What does a small imbalance do?

**A:** It makes the permitted thickness finite. Suppose every layer carries an extra mean strain δ. The force at the base now accumulates, and its largest magnitude is about f + M|δ|H. The limit is reached when

b(f + M|δ|H) = c(H), so |δ| = [c(H) − b f]/(b M H).

For 100 periods c(H) = 7.79 e₀, H/b = 1000 and b²M/e₀ = 31.4, so

|δ| = (7.79 − 1.57)/(31.4 × 1000) ≈ 0.02 %.

The cell-by-cell search gives the same value. At fixed layer strains, a 6/4-cell stack has a mean strain of (−6 + 4)/10 × 1 % = −0.2 %. It first becomes unstable at 21.8 nm, or 56 cells, which is five periods plus a new A layer. The uncompensated part is 5 × 2 + 6 = 16 cells, so the gain is 0.314 × 16 = 5.0 e₀ against a cost of ln(224) − 0.5 = 4.9 e₀. The total thickness is therefore unlimited only at perfect balance; otherwise the residual force limits it.

**Q:** How close is this to a real stack?

**A:** The numbers are round values in the rough regime of BaTiO₃/SrTiO₃ superlattices on a rare-earth scandate substrate, not a calculation for those materials. Their actual mismatch is nearer 2.5 %; with balanced strains of ±1.25 % the ratio of gain to cost for five-cell layers is 0.79 for r₀ = b/2 and 1.09 for r₀ = b, and the single-layer threshold for r₀ = b/2 falls to about 7 cells. The core radius is the least certain input: the ratio of gain to cost under the top layer is 0.63 here, 0.87 for r₀ = b and 0.49 for r₀ = b/4. For r₀ = b the one-cell condition would fail, with a cost of ln 2 − 0.5 = 0.19 e₀ against a gain of 0.31 e₀, but at d = r₀ the cost formula, derived for r₀ ≪ d, no longer applies. The model cannot decide that case. Cubic constants C₁₁, C₁₂, C₄₄ = 318, 102, 124 GPa lower the ratio by 4 to 5 %, but the effect depends on the set: 173, 82, 108 GPa lower it by 15 %, and 275, 179, 54 GPa raise it by 7 %. The energy margin under the top layer is 4.0 eV per cell of dislocation line for r₀ = b/2 and 1.0 eV for r₀ = b, or 3.8 and 0.6 eV without the approximation r₀ ≪ d, against kT = 0.08 eV at 950 K. These margins refer to a single dislocation; for r₀ = b the zigzag group has none.

The assumption most easily broken is balance itself. Each of the following changes is made alone, with the other settings fixed. The limits are for r₀ = b/2; they shift by up to about 30 % if r₀ is varied from b/4 to b, leaving aside the undecided one-cell case and using the approximate cost (with the unapproximated cost at r₀ = b, the first two cases already fail within the first few nanometres):

- If the A layers carry 10 % more force because they are stiffer, the limit is about 127 nm. The cure is to balance M e h rather than e h. The effect of unequal moduli on the dislocation's own energy is not included.
- A thermal expansion mismatch of 2×10⁻⁶ per kelvin over 650 K of cooling adds 0.13 % tensile strain to all layers if they contract more than the substrate. The equilibrium limit becomes about 39 nm.
- If an out-of-plane polarization of 25 µC/cm² appears in A on cooling, with electrostriction coefficient Q₁₂ = −0.04 m⁴/C², the free A lattice contracts in-plane by 0.25 %. Its compression falls and the limit becomes about 47 nm.

A 390 nm stack balanced at growth temperature may thus lie beyond its equilibrium limit at room temperature. It can still remain coherent if dislocations form or move too slowly after cooling, but that is metastability, which this energy criterion does not predict. Within the model, the design rule is to balance the forces at the temperature where dislocations are mobile, and to keep both layers well below the free-surface threshold there. That threshold excludes single dislocations only; for thin layers, a large core radius or deep stacks, groups can pay below it. Cracking and surface roughening need separate criteria. The numerical output below lists the values used.

Table of computed values

```
cell and Burgers length b: 0.39 nm; core radius r0: 0.195 nm
shear modulus: 110 GPa; Poisson ratio: 0.25
biaxial modulus M: 366.7 GPa
layer strains: -1.0 % and +1.0 %
layer thickness: 5 cells = 1.95 nm
periods: 100; total thickness: 390 nm
layer stress magnitude: 3.67 GPa
force of one layer f: 7.15 N/m
net force / one layer force: 0.0e+00
stored elastic energy of stack: 14.30 J/m2
energy unit e0: 11.08 eV/nm
stress integral over x / (2 mu b/(1-nu)), line at depth 3:
  depths 0.5 1.5 2.5 4.5 6.0: 1.0000 1.0000 1.0000 0.0000 0.0000
cost of dislocation under top layer: 2.496 e0
same cost by direct cut integral: 2.446 e0
gain b*f: 1.571 e0; gain/cost: 0.629
cost at stack base: 7.794 e0
single-layer threshold: 10.22 cells = 3.99 nm
balanced 5/5 stack: no instability up to 3900 nm
unbalanced 6/4 stack, first instability: 21.8 nm
balanced 12/12 stack, first instability: 4.3 nm
cost of pair around a buried layer: 4.589 e0
sign patterns tested: 59048; lowest energy: 0.925 e0
lowest pattern energy at 99 % of threshold: 0.025 e0
lowest array energy per dislocation: 0.813 e0
mean strain tolerated by 100 periods: 0.0199 %
same from closed formula: 0.0198 %
gain/cost for r0 = b: 0.871; for r0 = b/4: 0.493
cubic constants C11 C12 C44: 318 102 124 GPa
cubic anisotropy multiplies gain/cost by: 0.951
A layers 10 % stiffer, limit: 126.8 nm
expansion mismatch: 2.0e-06 1/K; cooling: 650 K
thermal strain: 0.13 %; equilibrium limit: 39.0 nm
Q12: -0.04 m4/C2; polarization: 25 uC/cm2
spontaneous strain in A: -0.25 %; limit: 46.8 nm
energy margin per cell of line: 4.00 eV
kT at 950 K: 0.082 eV
```
